Appendix: Two-logarithm model of the pseudo-MOSFET

A p-type silicon film of thickness t_si and acceptor density N_A lies on a buried oxide (BOX) of capacitance C_box per area. The substrate below acts as a metallic gate at voltage V_G. Two circular probes of radius a and centre spacing s > 2a contact the film. The source probe is grounded and the drain probe is at V_D ≥ 0. The model gives the current in closed form with two basis functions, the logarithms of the distances to two points.

A.1 Premises

(i) The film is laterally unbounded, and its free surface carries no charge and no normal field.
(ii) The film is depleted of holes, and lateral fields are left out of the vertical electrostatics (gradual-channel approximation).
(iii) Electron charge is neglected up to threshold. Above threshold it is a sheet at the film/BOX interface, with constant mobility μ.
(iv) Each probe is an equipotential disc for this sheet, without contact resistance.
(v) Recombination and oxide leakage are absent.

The potential ψ is measured from that of the neutral film, and q > 0 is the elementary charge. The flat-band voltage V_FB includes the work-function difference and any fixed oxide charge.

A.2 Threshold

Let z run from the BOX interface to the free surface, and let ε_si be the permittivity of the film. Poisson's equation ψ″ = qN_A/ε_si with ψ′(t_si) = 0 gives

ψ(z) = ψ_s − (qN_A/ε_si)(t_si z − z²/2).

By Gauss's law the gate charge balances the acceptor charge qN_A t_si, so the oxide drop is qN_A t_si/C_box. Threshold is defined by ψ_s = 2φ_F, with φ_F = (kT/q) ln(N_A/n_i), where n_i is the intrinsic density. Hence

V_T − V_FB = 2φ_F + qN_A t_si/C_box.

Above threshold, ψ_s is pinned at 2φ_F + V, where V is the local channel potential relative to the source. The acceptor charge stays fixed, so the electron charge per area has magnitude

Q_n = C_box(V_G − V_T − V).

A.3 Two logarithms

Write V_ov = V_G − V_T and take V_D < V_ov. Define

Φ(V) = μC_box(V_ov V − V²/2).

The sheet current density is K = −μQ_n∇V = −∇Φ. Current conservation then gives ∇²Φ = 0 outside the probes, with Φ = 0 on the source and Φ = Φ_D = Φ(V_D) on the drain.

Place the probe centres at x = −s/2 (source) and x = +s/2 (drain). Let r₁ and r₂ be the distances to the points x = −b and x = +b, with b = √(s²/4 − a²). These points lie inside the probes. On the drain rim, x = s/2 + a cos θ and y = a sin θ, so that

r₁² = (s + 2b)(s/2 + a cos θ),
r₂² = (s − 2b)(s/2 + a cos θ).

The ratio r₁/r₂ is therefore constant on the rim:

ln(r₁/r₂) = ln[(s + 2b)/(2a)] = arccosh(s/2a) ≡ η.

By mirror symmetry it is −η on the source rim. The solution is

Φ = Φ_D [1/2 + ln(r₁/r₂)/(2η)].

The term in ln r₂ sends the current 2πΦ_D/(2η) out of the drain. The term in ln r₁ adds no net flux there, because its singular point lies outside the drain. Thus

I = f_g μC_box(V_ov V_D − V_D²/2), f_g = π/arccosh(s/2a).

To first order in V_D this becomes

I = f_g μC_box(V_G − V_T)V_D.

A.4 Numbers

Take t_si = 200 nm, a BOX thickness of 400 nm, N_A = 10¹⁵ cm⁻³ and T = 300 K. The relative permittivity of silicon is 11.7 (compiled value, Ioffe Institute, 300 K). Assumed model parameters are a BOX relative permittivity of 3.9, n_i = 10¹⁰ cm⁻³ and μ = 500 cm²/(V s).

Then C_box = 8.63 × 10⁻⁹ F/cm², 2φ_F = 0.595 V and qN_A t_si/C_box = 0.371 V, which sum to V_T − V_FB = 0.966 V. At threshold the free surface is at ψ = 0.564 V, the lowest potential in the film. The equilibrium hole density there is 3.3 × 10⁻¹⁰ N_A, consistent with premise (ii).

For a = 0.015 mm and s = 1 mm, s/a = 66.7 and f_g = 0.748. The value f_g = 3/4 belongs to s/a = 66.0.

At V_ov = 5 V and V_D = 0.1 V, the linear law gives 1.615 × 10⁻⁶ A and the full expression 1.598 × 10⁻⁶ A. Their ratio is 1 − V_D/(2V_ov) = 0.9900.

A.5 Comparison with the general statement

For two contacts of any shape, let h be the bounded harmonic function that is 0 on the source and 1 on the drain. Then Φ = Φ_D h and I = f_g Φ_D, where

f_g = −∮ (∂h/∂n) dl

is taken around the drain with the normal pointing into the film. Geometry enters through f_g, and the vertical stack through C_box and V_T. The two-logarithm model is the case h = 1/2 + ln(r₁/r₂)/(2η).

The same two functions describe four collinear point probes of equal spacing on a sheet of constant conductance μC_box V_ov. Current I enters at one outer probe and leaves at the other, while the inner probes draw none. The distances from an inner probe to the two outer ones are in the ratio 2 : 1, so the inner voltage difference is

ΔV = I ln 2/(πμC_box V_ov).

Written as I = f_g μC_box V_ov ΔV, this gives f_g = π/ln 2 = 4.53, with the sensed voltage ΔV in place of V_D.